**Folded minority states in a symmetry-filtering barrier**

The program models tunnelling between iron-like electrodes through a barrier whose cation order, of strength `w`, doubles both in-plane periods. `TMR` is the difference between parallel and antiparallel conductance divided by the antiparallel one, and `A` is the interface factor with which an electrode feeds the slowest evanescent mode. The program asserts that the short translation preserves the ideal oxygen lattice of spinel but not its cations, and that folding without modulation reproduces the primitive-cell result. It also asserts agreement between the folded calculation and an explicit real-space one, the thick-barrier factorization, the decay rates and the small-`w` formula for the minority interface factor. For eight layers at equal barrier height, TMR falls from 1145% at `w = 0` to 276% at `w = 0.8 eV`. Removing the flux of the symmetric minority band in the folded channels raises it to 960%, while a site potential striped within each layer and stacked as a screw gives 778%. That striped potential does not resolve how the cation rows of spinel sit relative to the oxygen sites, so 778% is not a value for the real stacking. The parameters are round model values, so these percentages illustrate the mechanism and do not predict measured TMR.

## Numerical verification

```python
"""Symmetry filtering by a barrier whose in-plane period is doubled.

Result under test: a periodic barrier potential w*(cos(pi x)+cos(pi y))
mixes zone-edge character into the slowest evanescent state. Minority
electrons, which have no symmetric state at zero transverse wavevector,
then tunnel at the slow rate. For a thick barrier of N layers
    T = 4 A_left A_right exp(-2 kappa (N+1)),
where A is the imaginary part of the evanescent reflection amplitude.
Folding without the potential w changes nothing.
Energies are in eV, lengths in angstrom, wavevectors in 1/(in-plane spacing),
and decay constants kappa are per layer. Spin +1 is majority, -1 minority.
The Fermi energy is zero. TMR = (G_parallel-G_anti)/G_anti.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import block_diag

A_NET, C_LAYER = 2.9, 2.0       # in-plane and layer spacing
T_BAR, T_BAR_PLANE = 2.0, 1.0   # barrier hopping, normal and in-plane
HEIGHT = 1.0                    # lowest barrier state above Fermi energy
T_LEAD, T_LEAD_PLANE = 1.0, 0.4
EXCHANGE = 2.2
T_CONTACT, V_DELTA5 = 1.0, 0.2  # barrier-electrode couplings
W_ORDER, N_LAYERS = 0.8, 8
FOLD = np.pi * np.array([[0, 0], [1, 0], [0, 1], [1, 1]])
I4 = np.eye(4)


def pattern(wx, wy):
    """Layer potential in the folded basis Gamma, X, Y, M."""
    v = np.zeros((4, 4))
    v[0, 1] = v[2, 3] = wx
    v[0, 2] = v[1, 3] = wy
    return v + v.T


def sheet_energy(kx, ky):
    x = np.asarray(kx)[..., None] + FOLD[:, 0]
    y = np.asarray(ky)[..., None] + FOLD[:, 1]
    return -2 * T_BAR_PLANE * (np.cos(x) + np.cos(y))


def site_energy(w):
    """Keep the lowest barrier state at the same height for every w."""
    h = np.diag(sheet_energy(0.0, 0.0)) + pattern(w, w)
    return 2 * T_BAR + HEIGHT - np.linalg.eigvalsh(h)[0]


def surface_green(x):
    """Retarded end-site Green function of a semi-infinite chain."""
    x = np.asarray(x, dtype=float)
    root = np.sqrt(np.abs(x * x - 4 * T_LEAD**2))
    inside = np.abs(x) < 2 * T_LEAD
    return np.where(inside, x - 1j * root,
                    x - np.sign(x) * root) / (2 * T_LEAD**2)


def self_energy(kx, ky, spin, energy=0.0, block=False):
    x = np.asarray(kx)[..., None] + FOLD[:, 0]
    y = np.asarray(ky)[..., None] + FOLD[:, 1]
    center = -spin * EXCHANGE / 2
    gz = surface_green(energy - center
                       - 2 * T_LEAD_PLANE * (np.cos(x) + np.cos(y)))
    if block and spin < 0:
        gz[..., 1:] = gz[..., 1:].real
    g5 = surface_green(energy - center)
    return (T_CONTACT**2 * gz
            + 4 * V_DELTA5**2 * (np.sin(x)**2 + np.sin(y)**2) * g5)


def transmission(kx, ky, layers, left, right, eps,
                 energy=0.0, bias=0.0, block=False):
    """Total transmission of the four folded channels."""
    kx, ky = np.atleast_1d(kx), np.atleast_1d(ky)
    sl = self_energy(kx, ky, left, energy - bias / 2, block)
    sr = self_energy(kx, ky, right, energy + bias / 2, block)
    sheet = sheet_energy(kx, ky)
    n = len(layers)
    g = through = None
    for i, v in enumerate(layers):
        shift = bias * (0.5 - (i + 1) / (n + 1))
        diagonal = energy - eps - shift - sheet + 0j
        if i == 0:
            diagonal = diagonal - sl
        if i == n - 1:
            diagonal = diagonal - sr
        m = diagonal[..., None] * I4 - v
        if i > 0:
            m = m - T_BAR**2 * g
        g = np.linalg.inv(m)
        through = g if i == 0 else -T_BAR * (through @ g)
    gl, gr = -2 * sl.imag, -2 * sr.imag
    return np.sum(gl[..., :, None] * np.abs(through)**2
                  * gr[..., None, :], axis=(-2, -1))


def zone_grid(n, upper):
    q = (np.arange(n) + 0.5) * upper / n
    x, y = np.meshgrid(q, q, indexing="ij")
    return x.ravel(), y.ravel()


def conductances(layers, eps, n=32, **options):
    """Zone-mean transmissions for parallel and antiparallel electrodes."""
    kx, ky = zone_grid(n, np.pi / 2)
    t = {(a, b): np.mean(transmission(kx, ky, layers, a, b, eps, **options))
         for a in (1, -1) for b in (1, -1)}
    return np.array([t[1, 1] + t[-1, -1], t[1, -1] + t[-1, 1]])


def tmr(g):
    return (g[0] - g[1]) / g[1]


def ordered(w, n):
    return [pattern(w, w)] * n


def interface_factor(w, spin):
    """Reflection of the slowest evanescent mode at zero wavevector."""
    h = np.diag(site_energy(w) + sheet_energy(0.0, 0.0)) + pattern(w, w)
    values, modes = np.linalg.eigh(h)
    kappa = np.arccosh(values / (2 * T_BAR))
    s = modes.T @ np.diag(self_energy(0.0, 0.0, spin)) @ modes
    r = -np.linalg.solve(T_BAR * I4 + s @ np.diag(np.exp(-kappa)),
                         T_BAR * I4 + s @ np.diag(np.exp(kappa)))
    return r[0, 0].imag, kappa, modes


# Spinel positions in eighths of the cubic cell, ideal oxygen sites.
def crystal(basis):
    shifts = [(0, 0, 0), (4, 4, 0), (4, 0, 4), (0, 4, 4)]
    return {tuple((np.array(b) + s) % 8) for b in basis for s in shifts}


def invariant(points, shift):
    return {tuple((np.array(p) + shift) % 8) for p in points} == points


mg = crystal([(0, 0, 0), (2, 2, 2)])
al = crystal([(5, 5, 5), (5, 7, 7), (7, 5, 7), (7, 7, 5)])
ox = crystal([(3, 3, 3), (3, 5, 5), (5, 3, 5), (5, 5, 3),
              (7, 7, 7), (7, 5, 5), (5, 7, 5), (5, 5, 7)])
for short in [(2, 2, 0), (2, -2, 0)]:
    assert invariant(ox, short)
    assert not invariant(mg, short) and not invariant(al, short)
    double = tuple(2 * u for u in short)
    assert all(invariant(p, double) for p in (mg, al, ox))
layer5 = {p for p in al if p[2] == 5}
layer7 = {p for p in al if p[2] == 7}
assert invariant(layer5, (2, 2, 0)) and not invariant(layer5, (2, -2, 0))
assert invariant(layer7, (2, -2, 0)) and not invariant(layer7, (2, 2, 0))
short_cell = abs(np.linalg.det(np.array([[2, 2], [2, -2]])))
true_cell = abs(np.linalg.det(np.array([[4, 4], [4, -4]])))

# Symmetry in real space: average all eight square operations about a site.
sites = [(x, y) for x in range(2) for y in range(2)]
project = np.zeros((4, 4))
for mirror in (False, True):
    for turns in range(4):
        for j, (x, y) in enumerate(sites):
            p, q = (y, x) if mirror else (x, y)
            for _ in range(turns):
                p, q = -q, p
            project[sites.index((p % 2, q % 2)), j] += 1 / 8
wave_x = np.array([(-1)**x for x, y in sites]) / 2
wave_y = np.array([(-1)**y for x, y in sites]) / 2
assert np.linalg.matrix_rank(project) == 3
assert np.allclose(project @ (wave_x - wave_y), 0)
assert np.allclose(project @ (wave_x + wave_y), wave_x + wave_y)
small = np.zeros((4, 4))
for i, (x, y) in enumerate(sites):
    small[i, i] = W_ORDER * ((-1)**x + (-1)**y)
    for dx, dy in [(1, 0), (-1, 0), (0, 1), (0, -1)]:
        small[i, sites.index(((x + dx) % 2, (y + dy) % 2))] -= T_BAR_PLANE
small_values, small_modes = np.linalg.eigh(small)
assert np.allclose(project @ small_modes[:, 0], small_modes[:, 0])
folded_h = np.diag(sheet_energy(0.0, 0.0)) + pattern(W_ORDER, W_ORDER)
assert np.allclose(small_values, np.linalg.eigvalsh(folded_h))


def real_space_transmission(w, n, left, right):
    """Explicit 4 by 4 periodic sites, with leads generated by decimation."""
    roll, one = np.roll(np.eye(4), 1, axis=0), np.eye(4)
    sx, sy = np.kron(roll, one), np.kron(one, roll)
    hop = sx + sx.T + sy + sy.T
    parity = np.array([(-1)**x + (-1)**y
                       for x in range(4) for y in range(4)])
    h = (np.diag(site_energy(w) + w * parity) - T_BAR_PLANE * hop)
    contact = np.hstack([T_CONTACT * np.eye(16),
                         V_DELTA5 * (sx - sx.T), V_DELTA5 * (sy - sy.T)])

    def lead_sigma(spin):
        center = -spin * EXCHANGE / 2 * np.eye(16)
        bulk = block_diag(center + T_LEAD_PLANE * hop,
                          center, center).astype(complex)
        surface = bulk.copy()
        forward = -T_LEAD * np.eye(48, dtype=complex)
        backward = forward.copy()
        z = 1e-6j * np.eye(48)
        for _ in range(60):
            g = np.linalg.inv(z - bulk)
            fgb, bgf = forward @ g @ backward, backward @ g @ forward
            surface = surface + fgb
            bulk = bulk + fgb + bgf
            forward, backward = forward @ g @ forward, backward @ g @ backward
            if max(np.abs(forward).max(), np.abs(backward).max()) < 1e-14:
                break
        return contact @ np.linalg.inv(z - surface) @ contact.T

    sl, sr = lead_sigma(left), lead_sigma(right)
    full = np.kron(np.eye(n), h).astype(complex)
    full -= T_BAR * np.kron(np.eye(n, k=1) + np.eye(n, k=-1), np.eye(16))
    full[:16, :16] += sl
    full[-16:, -16:] += sr
    g = np.linalg.inv(-full)[:16, -16:]
    gl, gr = 1j * (sl - sl.conj().T), 1j * (sr - sr.conj().T)
    return np.trace(gl @ g @ gr @ g.conj().T).real


qx = np.array([0, 0, np.pi / 2, np.pi / 2])
qy = np.array([0, np.pi / 2, 0, np.pi / 2])
real_error = 0.0
for a, b in [(1, 1), (1, -1), (-1, -1)]:
    direct = real_space_transmission(W_ORDER, 3, a, b)
    folded = transmission(qx, qy, ordered(W_ORDER, 3), a, b,
                          site_energy(W_ORDER)).sum()
    real_error = max(real_error, abs(folded / direct - 1))
assert real_error < 1e-4  # finite imaginary energy in the decimated leads

# Folding without modulation against a closed primitive-cell chain formula.
kx, ky = zone_grid(64, np.pi)
h = site_energy(0) - 2 * T_BAR_PLANE * (np.cos(kx) + np.cos(ky))
kap = np.arccosh(h / (2 * T_BAR))
sl = self_energy(kx, ky, 1)[:, 0]
sr = self_energy(kx, ky, -1)[:, 0]
u0, u1, u2 = [np.sinh((N_LAYERS + 1 - j) * kap) / np.sinh(kap)
              for j in range(3)]
det = u0 + (sl + sr) / T_BAR * u1 + sl * sr / T_BAR**2 * u2
primitive = 4 * np.mean(4 * sl.imag * sr.imag / (T_BAR**2 * np.abs(det)**2))
kx, ky = zone_grid(32, np.pi / 2)
folded = np.mean(transmission(kx, ky, ordered(0, N_LAYERS), 1, -1,
                              site_energy(0)))
assert abs(folded / primitive - 1) < 1e-9

# Thick-barrier factorisation and decay at zero transverse wavevector.
a_up, kappa, modes = interface_factor(W_ORDER, 1)
a_dn, _, _ = interface_factor(W_ORDER, -1)
factors = {1: a_up, -1: a_dn}
thick = {}
for a, b in [(1, 1), (1, -1), (-1, 1), (-1, -1)]:
    thick[a, b] = transmission(0.0, 0.0, ordered(W_ORDER, 16), a, b,
                              site_energy(W_ORDER))[0]
    predicted = 4 * factors[a] * factors[b] * np.exp(-2 * kappa[0] * 17)
    assert abs(thick[a, b] / predicted - 1) < 1e-3
gamma_tmr = (a_up - a_dn)**2 / (2 * a_up * a_dn)
direct_tmr = ((thick[1, 1] + thick[-1, -1])
              / (thick[1, -1] + thick[-1, 1]) - 1)
assert abs(gamma_tmr / direct_tmr - 1) < 1e-3


def decay(w):
    t = [transmission(0.0, 0.0, ordered(w, n), 1, -1, site_energy(w))[0]
         for n in (12, 18)]
    return -np.log(t[1] / t[0]) / 12


k_gamma = np.arccosh((2 * T_BAR + HEIGHT) / (2 * T_BAR))
k_edge = np.arccosh((2 * T_BAR + HEIGHT + 4 * T_BAR_PLANE) / (2 * T_BAR))
decay_plain, decay_order = decay(0), decay(W_ORDER)
assert abs(decay_plain - k_edge) < 1e-4
assert abs(decay_order - k_gamma) < 1e-4


def small_w_factor(w):
    sigma = self_energy(0.0, 0.0, -1)
    sg, sx = sigma[:2] / T_BAR
    eta = np.sqrt(2) * w / (4 * T_BAR_PLANE)
    ratio = ((np.exp(k_edge) + sg)
             / ((np.exp(k_gamma) + sg) * (np.exp(k_edge) + sx)))
    return (-2 * sigma[1].imag / T_BAR * np.sinh(k_gamma)
            * np.exp(2 * k_gamma) * eta**2 * abs(ratio)**2)


small_ratio = interface_factor(0.05, -1)[0] / small_w_factor(0.05)
assert abs(small_ratio - 1) < 0.01
edge_weight = (modes[1, 0]**2 + modes[2, 0]**2)

# Whole-zone results and a control without symmetric-band minority flux
# in the folded channels; the Delta5 flux stays.
strengths = [0.0, 0.2, 0.4, W_ORDER]
scan = [conductances(ordered(w, N_LAYERS), site_energy(w)) for w in strengths]
scan_tmr = [tmr(g) for g in scan]
assert all(x > y for x, y in zip(scan_tmr, scan_tmr[1:]))
plain, order = scan[0], scan[-1]
fine = conductances(ordered(W_ORDER, N_LAYERS), site_energy(W_ORDER), n=48)
grid_change = abs(tmr(fine) / tmr(order) - 1)
assert grid_change < 0.02
blocked = conductances(ordered(W_ORDER, N_LAYERS), site_energy(W_ORDER),
                       block=True)
assert blocked[1] < 0.6 * order[1]
assert tmr(blocked) > tmr(order)
thickness = {}
for n in (6, 12):
    thickness[n] = [tmr(conductances(ordered(w, n), site_energy(w)))
                    for w in (0, W_ORDER)]
growth = np.array(thickness[12]) / np.array(thickness[6])
assert growth[0] > growth[1]

# Effects outside the uniform, cold, zero-bias model.
stripe = np.sqrt(2) * W_ORDER
turns = [(1, 0), (0, 1), (-1, 0), (0, -1)]
screw_layers = [pattern(stripe * turns[i % 4][0], stripe * turns[i % 4][1])
                for i in range(N_LAYERS)]
screw = conductances(screw_layers, site_energy(W_ORDER))
assert tmr(screw) < tmr(plain)
temperature, bias = 300.0, 0.2
kt = sc.k * temperature / sc.e
nodes = np.linspace(-8, 8, 13)
weights = 1 / np.cosh(nodes / 2)**2
weights /= weights.sum()
warm = []
for w in (0, W_ORDER):
    average = sum(p * conductances(ordered(w, N_LAYERS), site_energy(w),
                                   n=20, energy=x * kt)
                  for p, x in zip(weights, nodes))
    warm.append(tmr(average))
biased = [tmr(conductances(ordered(w, N_LAYERS), site_energy(w), bias=bias))
          for w in (0, W_ORDER)]
distance = (N_LAYERS + 1) * C_LAYER
field = bias / (distance * 1e-8) / 1e6
gap, spin_orbit = 8.0, 0.05     # rough oxide gap and iron spin-orbit scale
two_band = np.sqrt(1 - HEIGHT / gap)
spin_mix = (spin_orbit / EXCHANGE)**2


def resistance_area(g):
    area_um2 = (2 * A_NET * 1e-4)**2
    return area_um2 / (sc.e**2 / sc.h * g)


def mass(hopping, spacing):
    return (sc.hbar**2 / (2 * hopping * sc.e * (spacing * 1e-10)**2)
            / sc.m_e)


print(f"In-plane spacing: {A_NET:.1f} angstrom")
print(f"Layer spacing: {C_LAYER:.1f} angstrom")
print(f"True/iron-net cell area: {true_cell / short_cell:.0f}")
print(f"Barrier hopping normal, in-plane: {T_BAR:.1f}, {T_BAR_PLANE:.1f} eV")
print(f"Barrier mass normal: {mass(T_BAR, C_LAYER):.3f} electron masses")
print(f"Barrier mass in-plane: {mass(T_BAR_PLANE, A_NET):.3f} electron masses")
print(f"Barrier height: {HEIGHT:.1f} eV")
print(f"Lead hopping normal, in-plane: {T_LEAD:.1f}, {T_LEAD_PLANE:.1f} eV")
print(f"Exchange splitting: {EXCHANGE:.1f} eV")
print(f"Contact, Delta5 coupling: {T_CONTACT:.1f}, {V_DELTA5:.1f} eV")
print(f"Modulation w: {W_ORDER:.1f} eV")
print(f"Barrier layers: {N_LAYERS}")
print(f"Electrode-plane distance: {distance:.1f} angstrom"
      f" = {distance / 10:.2f} nm")
print(f"Real-space relative error: {real_error:.1e}")
print(f"Gamma decay constant: {k_gamma / C_LAYER:.4f} 1/angstrom")
print(f"Zone-edge decay constant: {k_edge / C_LAYER:.4f} 1/angstrom")
print(f"AP decay at Gamma, w=0: {decay_plain / C_LAYER:.4f} 1/angstrom")
print(f"AP decay at Gamma, ordered: {decay_order / C_LAYER:.4f} 1/angstrom")
print(f"X+Y weight in slowest mode: {edge_weight:.4f}")
print(f"Majority interface factor: {a_up:.4f}")
print(f"Minority interface factor: {a_dn:.4f}")
print(f"Minority/majority factor: {a_dn / a_up:.4f}")
print(f"Exact/small-w factor at 0.05 eV: {small_ratio:.5f}")
print(f"Small-w minority factor at example w: {small_w_factor(W_ORDER):.4f}")
print(f"Thick-barrier Gamma TMR: {100 * gamma_tmr:.0f} %")
for w, value in zip(strengths, scan_tmr):
    print(f"Zone TMR at w={w:.1f} eV: {100 * value:.0f} %")
print(f"AP conductance ordered/unmodulated: {order[1] / plain[1]:.3f}")
print(f"P conductance ordered/unmodulated: {order[0] / plain[0]:.3f}")
print(f"TMR without folded symmetric minority flux: {100 * tmr(blocked):.0f} %")
print(f"AP conductance removed/full: {blocked[1] / order[1]:.3f}")
for n in (6, 12):
    print(f"TMR for {n} layers, w=0: {100 * thickness[n][0]:.0f} %")
    print(f"TMR for {n} layers, ordered: {100 * thickness[n][1]:.0f} %")
print(f"RA parallel, w=0: {resistance_area(plain[0]):.3g} ohm um2")
print(f"RA parallel, ordered: {resistance_area(order[0]):.3g} ohm um2")
print(f"RA antiparallel, w=0: {resistance_area(plain[1]):.3g} ohm um2")
print(f"RA antiparallel, ordered: {resistance_area(order[1]):.3g} ohm um2")
print(f"Grid change of ordered TMR: {100 * grid_change:.3f} %")
print(f"TMR with screw-stacked rows: {100 * tmr(screw):.0f} %")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal TMR, w=0: {100 * warm[0]:.0f} %")
print(f"Thermal TMR, ordered: {100 * warm[1]:.0f} %")
print(f"Bias: {bias:.1f} V; field: {field:.2f} MV/cm")
print(f"Mid-window biased TMR, w=0: {100 * biased[0]:.0f} %")
print(f"Mid-window biased TMR, ordered: {100 * biased[1]:.0f} %")
print(f"Rough oxide gap: {gap:.1f} eV")
print(f"Two-band/one-band decay: {two_band:.3f}")
print(f"Rough spin-orbit scale: {spin_orbit:.2f} eV")
print(f"Spin-orbit mixing estimate: {spin_mix:.2e}")
print("ALL CHECKS PASSED")
```

Printed output:

```
In-plane spacing: 2.9 angstrom
Layer spacing: 2.0 angstrom
True/iron-net cell area: 4
Barrier hopping normal, in-plane: 2.0, 1.0 eV
Barrier mass normal: 0.476 electron masses
Barrier mass in-plane: 0.453 electron masses
Barrier height: 1.0 eV
Lead hopping normal, in-plane: 1.0, 0.4 eV
Exchange splitting: 2.2 eV
Contact, Delta5 coupling: 1.0, 0.2 eV
Modulation w: 0.8 eV
Barrier layers: 8
Electrode-plane distance: 18.0 angstrom = 1.80 nm
Real-space relative error: 2.4e-06
Gamma decay constant: 0.3466 1/angstrom
Zone-edge decay constant: 0.7253 1/angstrom
AP decay at Gamma, w=0: 0.7253 1/angstrom
AP decay at Gamma, ordered: 0.3466 1/angstrom
X+Y weight in slowest mode: 0.0690
Majority interface factor: 0.7491
Minority interface factor: 0.0564
Minority/majority factor: 0.0753
Exact/small-w factor at 0.05 eV: 0.99945
Small-w minority factor at example w: 0.0644
Thick-barrier Gamma TMR: 568 %
Zone TMR at w=0.0 eV: 1145 %
Zone TMR at w=0.2 eV: 971 %
Zone TMR at w=0.4 eV: 661 %
Zone TMR at w=0.8 eV: 276 %
AP conductance ordered/unmodulated: 3.496
P conductance ordered/unmodulated: 1.055
TMR without folded symmetric minority flux: 960 %
AP conductance removed/full: 0.347
TMR for 6 layers, w=0: 679 %
TMR for 6 layers, ordered: 208 %
TMR for 12 layers, w=0: 1985 %
TMR for 12 layers, ordered: 362 %
RA parallel, w=0: 1.26e+04 ohm um2
RA parallel, ordered: 1.19e+04 ohm um2
RA antiparallel, w=0: 1.57e+05 ohm um2
RA antiparallel, ordered: 4.48e+04 ohm um2
Grid change of ordered TMR: 0.006 %
TMR with screw-stacked rows: 778 %
Temperature: 300 K
Thermal TMR, w=0: 1138 %
Thermal TMR, ordered: 274 %
Bias: 0.2 V; field: 1.11 MV/cm
Mid-window biased TMR, w=0: 1129 %
Mid-window biased TMR, ordered: 274 %
Rough oxide gap: 8.0 eV
Two-band/one-band decay: 0.935
Rough spin-orbit scale: 0.05 eV
Spin-orbit mixing estimate: 5.17e-04
ALL CHECKS PASSED
```
